\section*{Why Freezing Hafnium 5p Electrons Distorts Short-Bond Energetics}

\section{The damage to be explained}

Suppose the hafnium 5p shell is fixed in its free-atom form and the two bonds of an HfO$_2$ molecule are shortened together from 2.10 to 1.60~\AA. In the Hartree--Fock calculation described below, the compression energy is then wrong by 0.78~eV relative to the same calculation with 5p free. The equilibrium bond is too long by 0.016~\AA. Nothing in the free neutral atom warns of this, because there the frozen shell is correct by construction.

At any fixed geometry, freezing can only raise the total energy. The increase has several sources: radial relaxation, polarization, and effects that require a neighbour's electrons, among them overlap. A spherical atomic test sees the first of these but not the others. Overlap needs particular care, since by itself it is not an error of the frozen core.

Gaussian units are used, with $\hbar$, $m$ and $e$ kept; $a_0=\hbar^2/(me^2)$ is the Bohr radius. Orbitals are real.

\section{What freezing does to the energy}

Let $E[\gamma]$ be a variational mean-field energy, Hartree--Fock or Kohn--Sham, as a functional of the one-electron density matrix $\gamma$. Freezing a set $A$ of core orbitals means that they keep their shape and occupation from a reference atom, while all other occupied orbitals stay orthogonal to them. If a second set $B$ contains $A$, every $\gamma$ allowed with $B$ frozen is also allowed with $A$ frozen. A minimum over fewer candidates cannot be lower, so
\begin{equation}
E_{\rm AE}\le E_{60}\le E_{60+5p}\le E_{68}.
\label{eq:nested}
\end{equation}
AE is the all-electron result. The 60-electron core holds everything up to 4d, and also 4f; the 68-electron core adds 5s and 5p and leaves four valence electrons.

Such a core can be written as a pseudopotential: the field of the frozen electrons plus a projector $B_0\sum_c|c\rangle\langle c|$. A valence orbital coupled to $c$ by a matrix element $W$ acquires an admixture of order $W/B_0$ and an energy change of order $W^2/B_0$. Both vanish as $B_0\to\infty$, which leaves exact orthogonality. ``Pseudopotential'' below means this limit. It isolates the cost of freezing; a practical potential adds errors from smoothing the orbitals, which are not studied here.

\subsection{The missing energy at second order}

Start from the frozen solution and release one core orbital $c$ holding $f_c$ electrons. Let $a$ label empty orbitals that diagonalize the effective Hamiltonian $F=\delta E/\delta\gamma$ among themselves, with energies $\varepsilon_a$, and let $\varepsilon_c=\langle c|F|c\rangle$. Mixing with occupied orbitals of equal occupation would leave $\gamma$ unchanged, so only empty ones are needed:
\begin{equation}
|c'\rangle=\frac{|c\rangle+\sum_a\theta_a|a\rangle}
{\sqrt{1+\sum_a\theta_a^2}} .
\end{equation}
Expanding $f_c(|c'\rangle\langle c'|-|c\rangle\langle c|)$ to second order gives
\begin{align}
\delta\gamma=f_c\Big[&\sum_a\theta_a\big(|a\rangle\langle c|+|c\rangle\langle a|\big)
+\sum_{ab}\theta_a\theta_b|a\rangle\langle b|\nonumber\\
&-\sum_a\theta_a^2|c\rangle\langle c|\Big].
\end{align}
The last term comes from the normalization. Taking the trace with $F$, and using $\langle a|F|b\rangle=\varepsilon_a\delta_{ab}$,
\begin{equation}
\delta E=f_c\sum_a\left[2\theta_aF_{ca}
+\theta_a^2(\varepsilon_a-\varepsilon_c)\right]+\delta E_{\rm int}.
\label{eq:rotation}
\end{equation}
Here $\delta E_{\rm int}$ is the second-order interaction of the density change with itself and with the readjustment of the other free orbitals. If it is dropped, setting the derivative with respect to $\theta_a$ to zero gives $\theta_a=-F_{ca}/(\varepsilon_a-\varepsilon_c)$. Each bracket then equals $(-2+1)F_{ca}^2/(\varepsilon_a-\varepsilon_c)$, and
\begin{equation}
E_{\rm frozen}-E_{\rm relaxed}\simeq
f_c\sum_a\frac{|F_{ca}|^2}{\varepsilon_a-\varepsilon_c}.
\label{eq:second}
\end{equation}
This requires positive gaps and small rotations.

In the reference atom $F_{ca}=0$, because $c$ is self-consistent there. Any later $F_{ca}$ measures how the environment has changed. A potential that is constant over the shell does nothing, since $V_0\langle c|a\rangle=0$. What matters is its variation across 5p.

\section{First contribution: radial relaxation}

The atomic comparison uses spherical LDA and the scalar ZORA kinetic operator
\begin{equation}
T=\mathbf p\cdot\frac{c_0^2}{2mc_0^2-V_0(r)}\,\mathbf p ,
\end{equation}
where $c_0$ is the speed of light and $V_0$ a fixed model potential. For $|V_0|\ll 2mc_0^2$ it reduces to $p^2/(2m)$. Fixing $V_0$ keeps the functional variational. Spin--orbit coupling is omitted, and all cores come from neutral 5d$^2$6s$^2$.

For Hf$^{4+}$ the errors relative to the all-electron energy are 0.27~eV with 60 frozen electrons, 0.34~eV when 5s is added, 1.25~eV when 5p is added instead, and 1.37~eV with both. The 5p contribution is therefore
\begin{equation}
1.2484-0.2712=0.977\ {\rm eV},
\end{equation}
against $0.3389-0.2712=0.068$~eV for 5s. The 60-electron core is itself not free of error. The released 5p shell contracts: its mean radius falls from 1.343 to 1.304~$a_0$, or by 2.9\%.

Equation~\eqref{eq:second}, with $f_c=6$ because the three 5p orbitals rotate together, predicts 1.18~eV. The constrained minimization gives 0.98~eV, or 83\% of that. To see what the interaction can do, keep one empty orbital with gap $D$ and write $\delta E_{\rm int}=f_c\kappa\theta^2$. Minimizing $f_c[2\theta F_{ca}+(D+\kappa)\theta^2]$ gives a lowering $f_cF_{ca}^2/(D+\kappa)$. A net repulsive interaction, $\kappa>0$, thus reduces the response. The computed reduction is consistent with this, though higher orders also enter.

\subsection{Small changes, and which electrons matter}

If a small number $q$ of 5d electrons is removed, $F_{ca}$ starts linearly in $q$ and the error starts as $q^2$. Removing 0.1 electron costs 0.20~meV, and removing 0.2 costs 4.46 times as much. The leading law gives 4; the excess shows that higher powers of $q$ already contribute. The test accepted ratios between 3.3 and 4.7.

Ionic charge alone is a poor guide to the error. In Hf$^{2+}$ with configuration 5d$^2$, where both 6s electrons are gone, freezing 5p adds $0.0225-0.0056=0.017$~eV. Removing the two 5d electrons as well raises this to 0.98~eV. By Gauss's law, a spherical charge lying outside a shell produces a constant potential within it, and a constant does not couple $c$ to $a$. Only the part of the 6s charge that penetrates 5p can therefore act on it directly through the electrostatic potential. The small error in Hf$^{2+}$ does not show that this part is negligible, because 5d also readjusts after ionization and can offset its loss.

An atomic test confined to low excitations can therefore pass while the formal d$^0$ ion fails. That ion is an extreme case: in the HfO$_2$ molecule treated below, population analysis leaves roughly two d electrons on Hf. For 5d$^3$6s$^1$ even the 68-electron core errs by less than 0.02~eV.

\section{Second contribution: polarization}

In a spherical atom $F$ conserves angular momentum, so 5p couples only to other p orbitals. A uniform field has $l=1$ and couples 5p to s and d orbitals instead. Polarization is thus absent from the spherical test by symmetry, however many configurations are tried.

In a field $\mathcal E$ the energy of a closed-shell ion at the origin is $E(\mathcal E)=E(0)-\alpha\mathcal E^2/2$ to leading order, with polarizability $\alpha$. A distant charge $-Qe$ produces $\mathcal E=Qe/R^2$. Apart from the unrelaxed electrostatic energy, which is the same for frozen and free orbitals, the lowering is
\begin{equation}
U_{\rm pol}=\frac{\alpha}{2}\left(\frac{Qe}{R^2}\right)^2
=\frac{\alpha Q^2e^2}{2R^4}.
\label{eq:pol}
\end{equation}

Hartree--Fock with a 60-electron effective core gives $\alpha=2.85\,a_0^3$ for Hf$^{4+}$. With 5p frozen it drops to $0.0009\,a_0^3$: in this calculation the dipole response belongs almost entirely to 5p. For $Q=2$ and $R=16a_0$,
\begin{equation}
U_{\rm pol}=\frac{2.8516\times4}{2\times16^4}\frac{e^2}{a_0}
=8.70\times10^{-5}\frac{e^2}{a_0}=2.37\ {\rm meV}.
\end{equation}
Direct relaxation in the field of the point charge gives 2.38~meV.

\subsection{Two neighbours and the role of symmetry}

For two equal charges at distance $R$ with bond angle $\vartheta$, the field components along the bisector add and the others cancel. The field is $2(Qe/R^2)\cos(\vartheta/2)$, so
\begin{equation}
U_{\rm pol}=\frac{2\alpha Q^2e^2}{R^4}\cos^2\frac{\vartheta}{2}.
\label{eq:two}
\end{equation}
At $\vartheta=107^\circ$, $Q=2$ and $R=1.80$~\AA\ this is 1.64~eV; the computed 5p response to two such charges is 1.84~eV. Equation~\eqref{eq:two} keeps only the uniform part of the field, and so close to the ion its variation across the shell is no longer negligible.

At $\vartheta=180^\circ$ the dipole term vanishes. The same holds at any inversion centre, but a nonpolar crystal need not have one at its Hf sites. Suppose a Hf ion moves by $u$ from an inversion centre among fixed external charges, and the field along the displacement grows as $\mathcal E=gu$. Freezing 5p then omits the energy $-\alpha g^2u^2/2$, and the force constant is too large by $\alpha g^2$ from this source. For two charges on a line through the ion and motion along that line, $\mathcal E=Qe[(R-u)^{-2}-(R+u)^{-2}]\simeq4Qeu/R^3$, so $g=4Qe/R^3$. At a site of cubic symmetry, however, $g=0$: the field gradients along the three axes are equal, and they sum to zero because the external charges lie elsewhere. Where $g\ne0$, the loss of this dipole term opposes the displacement. Close neighbours add terms from the variation of the field across the shell, and these can remain even where $g=0$. In a crystal the other ions respond too, and radial relaxation may also vary with $u$, so the net effect must be computed.

\section{Third contribution: the neighbour's electrons}

As $R$ decreases from 2.10 to 1.60~\AA, the overlap of Hf 5p with the 2s and 2p orbitals of one oxygen grows from 0.14 to 0.34. This number is the square root of the summed squared overlaps, with 5p taken from Hf$^{4+}$.

To see what overlap does, take normalized orbitals $c$ and $v$ with $S=\langle c|v\rangle$. Orthogonality replaces $v$ by $v'=(v-Sc)/\sqrt{1-S^2}$. With two electrons in each orbital the density is
\begin{align}
n&=2c^2+\frac{2(v-Sc)^2}{1-S^2}\nonumber\\
&=\frac{2\left[(1-S^2)c^2+v^2-2Scv+S^2c^2\right]}{1-S^2}\nonumber\\
&=\frac{2(c^2+v^2-2Scv)}{1-S^2}.
\end{align}
Where $cv$ and $S$ have the same sign, the cross term removes charge from the overlap region. The associated Pauli repulsion is present even when $c$ is frozen, because the projector enforces the orthogonality. The changed density, together with exchange, also alters $F_{ca}$. The frozen core loses the response to that alteration, not the repulsion itself.

\section{Weighing the contributions in the bond}

The HfO$_2$ calculation is closed-shell Hartree--Fock at a bond angle of $107^\circ$, with both bonds equal, def2-TZVP on Hf and def2-SVP on O. Only 5p is frozen; 5s stays free. Let $\Delta(R)=E_{\rm frozen}(R)-E_{\rm relaxed}(R)$. In eV:

\begin{center}
\begin{tabular}{cccc}
$R$ (\AA) & $\Delta$, neutral 5p & $\Delta$, ion 5p & two charges $-2e$\\
1.60 & 1.28 & 2.13 & 3.02\\
1.80 & 0.78 & 1.41 & 1.84\\
2.10 & 0.50 & 0.92 & 0.97
\end{tabular}
\end{center}

The last column is the 5p response of Hf$^{4+}$ to point charges at the oxygen positions, with no oxygen electrons present. It uses the same frozen orbitals as the ion column. The two nearly agree at 2.10~\AA, but at 1.60~\AA\ the molecular error is smaller by 0.89~eV. The agreement should not be read as an explanation. Changing only the spherical shape of 5p, from ionic to neutral, removes $0.92-0.50=0.42$~eV of the ion column at 2.10~\AA\ and 0.85~eV at 1.60~\AA; this radial mismatch has no counterpart in the last column. Moreover, $-2e$ is the formal charge. The dipole moment of the molecule corresponds to about $-e$ on each oxygen, and since the response scales nearly as $Q^2$, such charges give about a quarter of the last column: 0.24~eV at 2.10~\AA\ and about 0.8~eV at 1.60~\AA. Electrostatic response is thus of the same order as the error and grows with it on compression, but its share is not determined. The difference between the two columns combines radial mismatch, overlap, exchange, charge transfer, an oxygen charge that need not be $-2e$, and the extra freedom that the oxygen basis functions give to the released 5p shell. These data do not assign a separate energy, or even a sign, to overlap.

Taking 5p from the ion removes the error of the free ion, yet it makes the molecule worse at every distance computed. The formal oxidation state is therefore not a safe guide to the best frozen orbital.

\subsection{From an energy error to a bond error}

A constant $\Delta$ would cancel from every energy difference along the curve. Its slope does not. Let $R_0$ be the relaxed minimum, where $E'_{\rm relaxed}(R_0)=0$ and hence $E'_{\rm frozen}(R_0)=\Delta'(R_0)$. Expanding the condition for the frozen minimum at $R_0+\delta R$ gives
\begin{align}
0&=E'_{\rm frozen}(R_0+\delta R)
\simeq\Delta'(R_0)+E''_{\rm frozen}(R_0)\,\delta R,\nonumber\\
\delta R&\simeq-\frac{\Delta'(R_0)}{E''_{\rm frozen}(R_0)} .
\label{eq:shift}
\end{align}
Because $\Delta$ rises on compression, $\Delta'<0$ and the bond lengthens. Derivatives refer to both bonds moving together. For neutral-atom 5p orbitals,
\begin{equation}
\delta R\simeq\frac{1.7725\ {\rm eV/\AA}}{117.83\ {\rm eV/\AA^2}}
=0.0150\ {\rm \AA}.
\end{equation}
The displaced minimum gives 0.0156~\AA, or 0.9\% of the relaxed bond length of 1.766~\AA. For ionic orbitals the estimate is 0.0228~\AA\ and the actual shift 0.0241~\AA. The small differences reflect the anharmonicity neglected in Eq.~\eqref{eq:shift}.

The error in the energy of compression from 2.10 to 1.60~\AA\ is $1.2843-0.5011=0.783$~eV with neutral orbitals. The 0.50~eV common to both ends cancels. The stiff bond keeps the length error small while the energy error is large, so an acceptable bond length does not certify the energetics.

\section{How far the conclusion carries}

Between 2.00 and 2.10~\AA\ the neutral-orbital error changes by $0.5011-0.5666=-0.066$~eV, an average slope of $-0.66$~eV/\AA. This is much less steep than the $-1.77$~eV/\AA\ at the molecular minimum. Hf--O bonds in crystalline hafnia are roughly 2.1~\AA\ long, so the molecular shift should not be transferred to the crystal. Coordination and site symmetry also change the field that drives polarization.

Freezing 5p is harmless for an energy difference when $\Delta$ is nearly equal in the structures compared. Similar bond lengths, site fields and 5d populations favour this but do not guarantee it. A suitable check keeps 5p in the valence space and compares both compressed and polar structures, in addition to atomic configurations that vary the 5d population, with d$^0$ as the extreme case.

The molecular reference omits electron correlation, spin--orbit coupling and relaxation of the inner 60 electrons. At 2.10~\AA\ the closed-shell solution is also unstable to breaking of spin symmetry, with an unrestricted determinant about 0.4~eV lower, so the values at the stretched end, including the 0.78~eV compression error, refer to the restricted curve only. It shows that freezing 5p distorts the energy curve, and by how much in this molecule at this level of theory and with these basis sets. The remaining values are in the numerical output that follows.

\section*{Computed results}
\begin{verbatim}
ATOM: scalar-ZORA LDA; core reference Hf 5d2 6s2
Neutral total energy: -15516.7379 hartree
5d3 6s1: AE energy above neutral = 2.5919 eV
  frozen-core errors (eV): 60=0.0031, 60+5s=0.0039, 60+5p=0.0161, 68=0.0175
Hf2+ 5d2: AE energy above neutral = 22.7005 eV
  frozen-core errors (eV): 60=0.0056, 60+5s=0.0060, 60+5p=0.0225, 68=0.0231
Hf4+: AE energy above neutral = 77.9352 eV
  frozen-core errors (eV): 60=0.2712, 60+5s=0.3389, 60+5p=1.2484, 68=1.3725
Mean 5p radius, neutral: 1.34308 bohr
Mean 5p radius, Hf4+: 1.30428 bohr
Hf4+ extra error from freezing 5p: 0.9772 eV
Uncoupled second-order estimate: 1.1773 eV
Error for 0.1 removed 5d electron: 0.1966 meV
Error ratio, 0.2 to 0.1 removed: 4.4593
ION AND MOLECULE: Hartree-Fock, 60-electron Hf effective core
Hf4+ polarizability, all 8 electrons free: 2.8516 bohr^3
Hf4+ polarizability, 5p frozen: 0.0009 bohr^3
Charge -2e at 16.0 bohr, computed response: 2.3811 meV
Same response from polarizability: 2.3680 meV
HfO2 fixed bond angle: 107.0 degrees
Columns: R/A; error neutral-5p/eV; error ion-5p/eV;
  two-charge 5p response/eV; norm of 5p overlap with one O 2s,2p
1.60; 1.2843; 2.1317; 3.0200; 0.34124
1.70; 0.9683; 1.6997; 2.3438; 0.29097
1.80; 0.7753; 1.4086; 1.8440; 0.24603
1.90; 0.6518; 1.2017; 1.4696; 0.20626
2.00; 0.5666; 1.0460; 1.1852; 0.17139
2.10; 0.5011; 0.9222; 0.9663; 0.14109
Relaxed equilibrium bond: 1.76566 A
5p from neutral: bond=1.78122 A, shift=0.01556 A, predicted=0.01504 A
  error slope=-1.7725 eV/A, curvature=117.8324 eV/A^2
  compression-energy error, 2.10 to 1.60 A: 0.7832 eV
5p from ion: bond=1.78973 A, shift=0.02408 A, predicted=0.02285 A
  error slope=-2.7275 eV/A, curvature=119.3691 eV/A^2
  compression-energy error, 2.10 to 1.60 A: 1.2094 eV
\end{verbatim}
